**Kramers-Weyl nodes: splitting, charge, spin and nodal planes**

Near an invariant momentum $K$, a Kramers doublet obeys $H(K+q)=E_0+\sum_{ij}q_iA_{ij}\sigma_j+\dots$, with splitting $2|A^Tq|$ and lower-band charge $\mathrm{sign}\det A$ when $\det A\neq0$. The program builds lattice models with random symmetry-allowed hoppings and asserts that splittings, spins and Berry fluxes from diagonalization agree with the projected matrix $A$ and the spin matrix $G$. It asserts that $A$ vanishes without spin-orbit coupling, that a symmetric loop has Berry phase $\pi$, and that a mirror gives $\det A=0$ with opposite mirror labels at $q$ and $-q$. For three perpendicular screws it asserts double degeneracy on the planes $k_i=\pi$ and an odd charge in the box inside them; the output gives $-1$. For a threefold axis it asserts charge magnitude 1 for $j=1/2$ and 3 for $j=3/2$. In the cubic example, in Hartree atomic units, the eight node charges sum to zero and the two Fermi surfaces around $\Gamma$ have Chern numbers $-1$ and $+1$. The lattice values of the velocity, the band minimum and the Fermi radii are asserted to agree with the small-$q$ formulas within 0.01%, 2% and 5%, respectively.

## Check in Python

```python
# Result under test: a Kramers doublet at a time-reversal-invariant momentum K
# obeys H(K+q) = E0 + sum_ij q_i A_ij sigma_j + ..., splits by 2|A^T q| and has
# monopole charge sign(det A) (outward Chern flux of the lower band) if det A != 0.
# Improper symmetries of K force det A = 0. A twofold screw with shift c/2 along z
# forces a nodal plane k_z = pi/c if (0, 0, 2 pi/c) is a reciprocal lattice vector.
# G: spin matrix of the doublet, spin_m = (1/2) sum_j G_mj sigma_j.
# Generic lattice models: lengths in cell edges, energies in model units.
# Worked cubic example: Hartree atomic units.
import itertools
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
ONE = np.eye(2, dtype=complex)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
pi = np.pi


class Lattice:
    """One Kramers pair per site, sites generated by the space-group operations.
    Each operation is (diagonal of rotation matrix, translation, spin matrix)."""

    def __init__(self, operations, soc=0.5, seed=7):
        rng = np.random.default_rng(seed)
        start = np.array([0.13, 0.21, 0.34])
        sites = [np.array(r) * start + np.array(t) for r, t, u in operations]
        self.nsites = len(sites)
        size = 2 * self.nsites

        def site_index(position):
            for i, s in enumerate(sites):
                diff = position - s
                if np.allclose(diff, np.round(diff), atol=1e-9):
                    return i
            raise ValueError("operations do not form a group")

        moves, blocks = [], []
        for target in sites:
            for cell in itertools.product((-1, 0, 1), repeat=3):
                end = target + np.array(cell)
                move = end - start
                length = np.linalg.norm(move)
                numbers = rng.normal(size=4) * np.exp(-length)
                if length < 1e-9 or length > 1.1:
                    continue
                hop = numbers[0] * ONE + 1j * soc * np.einsum("a,aij->ij", numbers[1:], PAULI)
                for r, t, u in operations:
                    r, t = np.array(r), np.array(t)
                    i, j = site_index(r * start + t), site_index(r * end + t)
                    block = np.zeros((size, size), complex)
                    block[2*j:2*j+2, 2*i:2*i+2] = u @ hop @ u.conj().T
                    moves += [r * move, -r * move]
                    blocks += [block, block.conj().T]
        self.moves, self.blocks = np.array(moves), np.array(blocks)

    def __call__(self, k):
        k = np.asarray(k, float)
        size = 2 * self.nsites
        phase = np.exp(-1j * k @ self.moves.T)
        flat = phase @ self.blocks.reshape(len(self.moves), -1)
        return flat.reshape(k.shape[:-1] + (size, size))

    def doublet(self, K):
        """Projected linear matrix A and spin matrix G of the lowest doublet."""
        energy, vec = np.linalg.eigh(self(K))
        assert energy[1] - energy[0] < 1e-10 and energy[2] - energy[1] > 1e-3
        pair = vec[:, :2]
        phase = np.exp(-1j * self.moves @ K)
        A, G = np.zeros((3, 3)), np.zeros((3, 3))
        for i in range(3):
            slope = np.tensordot(-1j * self.moves[:, i] * phase, self.blocks, 1)
            spin = np.kron(np.eye(self.nsites), PAULI[i])
            for j in range(3):
                A[i, j] = 0.5 * np.trace(PAULI[j] @ pair.conj().T @ slope @ pair).real
                G[i, j] = 0.5 * np.trace(PAULI[j] @ pair.conj().T @ spin @ pair).real
        return A, G


def chern_flux(ham, points, band=0):
    """Berry flux / 2 pi through a grid of points, and the largest cell phase."""
    u = np.linalg.eigh(ham(points))[1][..., band]
    a, b, c, d = u[:-1, :-1], u[1:, :-1], u[1:, 1:], u[:-1, 1:]
    dot = lambda x, y: np.sum(x.conj() * y, axis=-1)
    phase = -np.angle(dot(a, b) * dot(b, c) * dot(c, d) * dot(d, a))
    return phase.sum() / (2 * pi), np.abs(phase).max()


def sphere(n=24):
    th, ph = np.meshgrid(np.linspace(0, pi, n + 1), np.linspace(0, 2*pi, 2*n + 1), indexing="ij")
    return np.stack([np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)], -1)


def node_charge(model, K, A, radius=1e-3):
    """Flux through a small ellipsoid; its positive-definite shape evens out the
    anisotropy and leaves the sign of the charge to the wavefunctions."""
    w, v = np.linalg.eigh(A @ A.T)
    shape = v @ np.diag(np.sqrt(w[0] / w)) @ v.T
    value = chern_flux(model, K + radius * sphere() @ shape)[0]
    assert abs(value - round(value)) < 1e-6
    return round(value)


def spin_of(model, k, band=0):
    u = np.linalg.eigh(model(k))[1][:, band]
    n = len(u) // 2
    return np.array([0.5 * (u.conj() @ np.kron(np.eye(n), s) @ u).real for s in PAULI])


spin_turn = [-1j * s for s in PAULI]
identity = ((1, 1, 1), (0, 0, 0), ONE)
axes = [(1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
shifts = [(0.5, 0.5, 0), (0, 0.5, 0.5), (0.5, 0, 0.5)]
ops_rot = [identity] + [(axes[i], (0, 0, 0), spin_turn[i]) for i in range(3)]
ops_screw = [identity] + [(axes[i], shifts[i], spin_turn[i]) for i in range(3)]
p222, p212121 = Lattice(ops_rot), Lattice(ops_screw)
p21 = Lattice([identity, (axes[2], (0, 0, 0.5), spin_turn[2])])
pm = Lattice([identity, ((1, 1, -1), (0, 0, 0), spin_turn[2])])
trims = [pi * np.array(n) for n in itertools.product((0, 1), repeat=3)]
rng = np.random.default_rng(3)

# Chiral lattice without screws: splitting, charge and spin at all eight momenta
charges, worst_split, worst_spin = [], 0.0, 0.0
for K in trims:
    A, G = p222.doublet(K)
    charge = node_charge(p222, K, A)
    assert charge == int(np.sign(np.linalg.det(A)))
    charges.append(charge)
    for direction in rng.normal(size=(6, 3)):
        q = 1e-4 * direction / np.linalg.norm(direction)
        e = np.linalg.eigvalsh(p222(K + q))
        d = A.T @ q
        worst_split = max(worst_split, abs((e[1] - e[0]) / (2*np.linalg.norm(d)) - 1))
        predicted = -0.5 * G @ d / np.linalg.norm(d)
        worst_spin = max(worst_spin, np.abs(spin_of(p222, K + q) - predicted).max())
assert worst_split < 1e-3      # cubic terms are of relative order q^2
assert worst_spin < 1e-2       # admixture of other bands is of order q
assert sum(charges) % 2 == 0
print("Chiral lattice P222, lowest doublet, momenta 000,001,010,...,111 (units pi):")
print("  charges from Berry flux:", charges, " sum:", sum(charges))
print(f"  largest relative error of splitting 2|A^T q|: {worst_split:.1e}")
print(f"  largest error of predicted spin (hbar): {worst_spin:.1e}")
A, G = p222.doublet(trims[0])
print("  Gamma: singular values of A (model units):", np.round(np.linalg.svd(A)[1], 4))
print(f"  Gamma: det A = {np.linalg.det(A):.4e}, det G = {np.linalg.det(G):.4e}")
texture = G @ A.T
assert np.abs(texture - np.diag(np.diag(texture))).max() < 1e-9
for i, name in enumerate("xyz"):
    s = spin_of(p222, 1e-4 * np.eye(3)[i])
    print(f"  Gamma: lower-band spin for q along +{name} (hbar):", np.round(s, 3) + 0.0)

# Spin-orbit origin of the linear term
size_A = [np.linalg.norm(Lattice(ops_rot, soc=s).doublet(trims[0])[0]) for s in (0, 1e-3, 2e-3)]
assert size_A[0] < 1e-10 and abs(size_A[2] / size_A[1] - 2) < 0.05
print(f"  norm of A without spin-orbit coupling: {size_A[0]:.1e}")
print(f"  ratio of norms when weak coupling doubles: {size_A[2]/size_A[1]:.4f}")

# Berry phase pi on a loop symmetric under q -> -q
phi = 2 * pi * np.arange(400) / 400
loop = 0.4 * np.stack([np.cos(phi), np.sin(phi), 0.5 * np.cos(3*phi)], -1)
u = np.linalg.eigh(p222(loop))[1][..., 0]
loop_phase = abs(np.angle(np.prod(np.sum(u.conj() * np.roll(u, -1, axis=0), axis=1))))
assert abs(loop_phase - pi) < 1e-8
print(f"  Berry phase on symmetric loop / pi: {loop_phase/pi:.6f}")

# Mirror in the little group: det A = 0 and a nodal line in the mirror plane
mirror_det, mirror_norm = [], []
for K in trims:
    A = pm.doublet(K)[0]
    mirror_det.append(abs(np.linalg.det(A)))
    mirror_norm.append(np.linalg.norm(A))
assert max(mirror_det) < 1e-10 and min(mirror_norm) > 1e-3
mirror = np.kron(PAULI[0], PAULI[2])
parities = []
for q in (np.array([0.2, 0.1, 0]), np.array([-0.2, -0.1, 0])):
    u = np.linalg.eigh(pm(q))[1][:, 0]
    parities.append((u.conj() @ mirror @ u).real)
assert abs(abs(parities[0]) - 1) < 1e-8 and abs(sum(parities)) < 1e-8
print(f"Mirror lattice Pm: largest |det A| {max(mirror_det):.1e}, smallest norm of A {min(mirror_norm):.3f}")
print(f"  mirror label of lower band at q and -q: {parities[0]:+.3f} {parities[1]:+.3f}")

# Screw axes: nodal planes, compared with the same rotations without translations
plane_gap, rotation_gap, middle_gap = 0.0, [], []
for axis in range(3):
    k = rng.uniform(-pi, pi, size=(60, 3))
    k[:, axis] = pi
    e = np.linalg.eigvalsh(p212121(k))
    plane_gap = max(plane_gap, (e[:, 1::2] - e[:, 0::2]).max())
    e = np.linalg.eigvalsh(p222(k))
    rotation_gap.append(np.median(e[:, 1] - e[:, 0]))
    k[:, axis] = 0
    e = np.linalg.eigvalsh(p212121(k))
    middle_gap.append(np.median(e[:, 1] - e[:, 0]))
assert plane_gap < 1e-10 and min(rotation_gap) > 1e-3 and min(middle_gap) > 1e-3
print(f"Screw lattice P212121: largest pair splitting on planes k_i=pi: {plane_gap:.1e}")
print(f"  smallest median splitting on planes k_i=0: {min(middle_gap):.4f}")
print(f"  same for P222 (no screws) on planes k_i=pi: {min(rotation_gap):.4f}")
for K in trims:
    if K[2] > 0:
        values = np.linalg.svd(p21.doublet(K)[0])[1]
        assert values[0] > 1e-3 and values[1] < 1e-10
print("Single screw P21, K=(pi,pi,pi): singular values of A:",
      " ".join(f"{x:.1e}" for x in values))
A = p212121.doublet(trims[0])[0]
gamma_charge = node_charge(p212121, trims[0], A)
assert gamma_charge == int(np.sign(np.linalg.det(A)))
edge = 0.9 * pi * np.linspace(-1, 1, 61)
box_charge, largest_phase = 0.0, 0.0
for axis in range(3):
    for sign in (1, -1):
        points = np.zeros((61, 61, 3))
        points[..., axis] = sign * 0.9 * pi
        points[..., (axis + 1) % 3] = edge[:, None]
        points[..., (axis + 2) % 3] = edge[None, :]
        part, biggest = chern_flux(p212121, points)
        box_charge += sign * part
        largest_phase = max(largest_phase, biggest)
assert abs(box_charge - round(box_charge)) < 1e-6 and round(box_charge) % 2 == 1
print(f"P212121: charge of Gamma node {gamma_charge:+d}; charge in box |k_i|<0.9 pi: {round(box_charge):+d}")
print(f"  largest phase of one surface cell (rad): {largest_phase:.3f}")


# Threefold axis: generic odd field d(q), averaged over the rotations of a +-j doublet
def threefold_field(j):
    r = np.random.default_rng(11)
    linear, cubic = r.normal(size=(3, 3)), r.normal(size=(3, 3, 3, 3))

    def turn(angle):
        c, s = np.cos(angle), np.sin(angle)
        return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])

    def field(q):
        total = 0
        for n in range(3):
            x = q @ turn(2*pi*n/3).T
            value = x @ linear + np.einsum("...a,...b,...c,abcd->...d", x, x, x, cubic, optimize=True)
            total = total + value @ turn(2*j * 2*pi*n/3) / 3
        return total
    return field


for j, power, expected in ((0.5, 1, 1), (1.5, 3, 3)):
    field = threefold_field(j)
    q = np.array([0.004, 0.003, 0.0])
    exponent = np.log2(np.linalg.norm(field(2*q)) / np.linalg.norm(field(q)))
    assert abs(exponent - power) < 0.02
    r = 0.05
    surface = sphere(100) * np.array([r, r, r**power])
    charge = chern_flux(lambda k: np.einsum("...a,aij->...ij", field(k), PAULI), surface)[0]
    assert abs(abs(charge) - expected) < 1e-6
    print(f"Threefold axis, j={j}: in-plane splitting power {exponent:.3f}, charge {round(charge):+d}")

# Worked example in Hartree atomic units
a, t, lam, mu = 10.0, 0.01, 0.002, 0.0005


def cubic(k):
    k = np.asarray(k, float)
    scalar = -2 * t * np.cos(k * a).sum(-1)
    return scalar[..., None, None] * ONE + lam * np.einsum("...a,aij->...ij", np.sin(k * a), PAULI)


print(f"Cubic example: a={a} bohr, t={t} hartree, lambda={lam} hartree, mu={mu} hartree")
total = 0
for n in itertools.product((0, 1), repeat=3):
    K = pi / a * np.array(n)
    charge = round(chern_flux(cubic, K + 0.001 * sphere())[0])
    total += charge
    if tuple(sorted(n, reverse=True)) == n:
        print(f"  node at {n} pi/a: energy {np.linalg.eigvalsh(cubic(K))[0]:+.4f} hartree, charge {charge:+d}")
assert total == 0
print("  sum of the eight charges:", total)
E0 = np.linalg.eigvalsh(cubic(np.zeros(3)))[0]
band = lambda k, n: np.linalg.eigvalsh(cubic(np.array([k, 0, 0])))[n] - E0
v, m = lam * a, 1 / (2 * t * a**2)
slope = (band(1e-5, 1) - band(1e-5, 0)) / 2e-5
assert abs(slope / v - 1) < 1e-4
best = minimize_scalar(lambda k: band(k, 0), bounds=(1e-4, 0.05), method="bounded", options={"xatol": 1e-9})
depth, k_min = -best.fun, best.x
inner = brentq(lambda k: band(k, 1) - mu, 0, 0.1)
outer = brentq(lambda k: band(k, 0) - mu, k_min, 0.1)
root = np.sqrt((m*v)**2 + 2*m*mu)
assert abs(depth / (m*v*v/2) - 1) < 0.02 and abs(k_min / (m*v) - 1) < 0.02
assert abs(inner / (root - m*v) - 1) < 0.05 and abs(outer / (root + m*v) - 1) < 0.05
print(f"  velocity: bands {slope:.5f}, lambda*a {v:.5f} a.u.; mass 1/(2ta^2) {m:.3f} m_e")
print(f"  minimum along x at k={k_min:.5f} (mv={m*v:.5f}) 1/bohr")
print(f"  depth below node {depth:.4e} (mv^2/2={m*v*v/2:.4e}) hartree = {1000*depth*HARTREE_EV:.3f} meV")
print(f"  inner Fermi radius along x {inner:.5f}, small-q formula {root-m*v:.5f} 1/bohr")
print(f"  outer Fermi radius along x {outer:.5f}, small-q formula {root+m*v:.5f} 1/bohr")
gap = band(outer, 1) - band(outer, 0)
print(f"  band splitting at outer radius {gap:.4e} hartree = {1000*gap*HARTREE_EV:.2f} meV")
c_in = round(chern_flux(cubic, inner * sphere(), 1)[0])
c_out = round(chern_flux(cubic, outer * sphere(), 0)[0])
assert (c_in, c_out) == (-1, 1)
print(f"  Chern numbers: inner surface {c_in:+d}, outer surface {c_out:+d}")
radial = []
for direction in rng.normal(size=(200, 3)):
    direction /= np.linalg.norm(direction)
    radial.append(spin_of(cubic, outer * direction) @ direction)
assert max(radial) < -0.499
print(f"  radial spin at outer radius, 200 directions: {min(radial):.5f} to {max(radial):.5f} hbar")
print("all tests passed")
```

Printed output:

```
Chiral lattice P222, lowest doublet, momenta 000,001,010,...,111 (units pi):
  charges from Berry flux: [1, -1, 1, -1, -1, -1, -1, -1]  sum: -4
  largest relative error of splitting 2|A^T q|: 1.6e-08
  largest error of predicted spin (hbar): 2.2e-05
  Gamma: singular values of A (model units): [0.8466 0.5907 0.4598]
  Gamma: det A = 2.2992e-01, det G = 2.8426e-01
  Gamma: lower-band spin for q along +x (hbar): [-0.261  0.     0.   ]
  Gamma: lower-band spin for q along +y (hbar): [ 0.   -0.29  0.  ]
  Gamma: lower-band spin for q along +z (hbar): [ 0.     0.    -0.469]
  norm of A without spin-orbit coupling: 3.8e-16
  ratio of norms when weak coupling doubles: 1.9976
  Berry phase on symmetric loop / pi: 1.000000
Mirror lattice Pm: largest |det A| 2.6e-16, smallest norm of A 0.875
  mirror label of lower band at q and -q: -1.000 +1.000
Screw lattice P212121: largest pair splitting on planes k_i=pi: 8.0e-15
  smallest median splitting on planes k_i=0: 1.7571
  same for P222 (no screws) on planes k_i=pi: 0.8418
Single screw P21, K=(pi,pi,pi): singular values of A: 1.7e+00 4.8e-16 4.5e-17
P212121: charge of Gamma node -1; charge in box |k_i|<0.9 pi: -1
  largest phase of one surface cell (rad): 0.053
Threefold axis, j=0.5: in-plane splitting power 1.000, charge +1
Threefold axis, j=1.5: in-plane splitting power 3.000, charge -3
Cubic example: a=10.0 bohr, t=0.01 hartree, lambda=0.002 hartree, mu=0.0005 hartree
  node at (0, 0, 0) pi/a: energy -0.0600 hartree, charge +1
  node at (1, 0, 0) pi/a: energy -0.0200 hartree, charge -1
  node at (1, 1, 0) pi/a: energy +0.0200 hartree, charge +1
  node at (1, 1, 1) pi/a: energy +0.0600 hartree, charge -1
  sum of the eight charges: 0
  velocity: bands 0.02000, lambda*a 0.02000 a.u.; mass 1/(2ta^2) 0.500 m_e
  minimum along x at k=0.00997 (mv=0.01000) 1/bohr
  depth below node 9.9751e-05 (mv^2/2=1.0000e-04) hartree = 2.714 meV
  inner Fermi radius along x 0.01452, small-q formula 0.01449 1/bohr
  outer Fermi radius along x 0.03446, small-q formula 0.03449 1/bohr
  band splitting at outer radius 1.3512e-03 hartree = 36.77 meV
  Chern numbers: inner surface -1, outer surface +1
  radial spin at outer radius, 200 directions: -0.50000 to -0.49999 hbar
all tests passed
```
